# The electron slab in a wide, remotely doped parabolic well: test program

```python
"""Result under test: a wide parabolic well (band edge K z^2/2) filled by remote
donors holds a nearly uniform electron slab of density n0 = eps K / e^2.

Symbols: K curvature (eV/nm^2); N0 = n0 (1/nm^3); sheet = electrons per area
(1/nm^2); width = sheet/N0, the ideal slab width (nm); FERMI = bulk Fermi energy
at n0 (eV); SPILL = sqrt(6 FERMI/(5 K)), Thomas-Fermi edge displacement (nm).
Permittivities are stored as eps/e^2 in 1/(eV nm). Energies are electron energies.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import erf, expit
from pyscf.dft import libxc

H2 = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m_e in eV nm^2
EPS0 = sc.epsilon_0 / sc.e * 1e-9            # eps0/e^2 in 1/(eV nm)
KB = sc.k / sc.e                             # eV/K

# Rough typical values for a GaAs/AlGaAs parabolic well
WELL, HEIGHT, SPACER = 300.0, 0.15, 20.0     # nm, eV, nm
KAPPA, MASS, SHEET = 12.9, 0.067, 2.0e-3     # -, m_e, 1/nm^2
BARRIER = 0.25                               # eV, band edge beyond the well
OFFSET_PER_AL = 0.8                          # eV per unit Al fraction
MASS_PER_AL, KAPPA_PER_AL = 0.083, -2.8      # changes per unit Al fraction
GAP = 1.5                                    # eV, low-temperature gap

K = 8 * HEIGHT / WELL**2
EPS = EPS0 * KAPPA
N0 = EPS * K
WIDTH = SHEET / N0
KF = (3 * np.pi**2 * N0) ** (1 / 3)
FERMI = H2 * KF**2 / (2 * MASS)
SCREEN = np.sqrt(2 * FERMI / (3 * K))
SPILL = np.sqrt(6 * FERMI / (5 * K))
BOHR_EFF = 4 * np.pi * EPS * H2 / MASS
HARTREE_EFF = H2 / (MASS * BOHR_EFF**2)


def parabola(z):
    return 0.5 * K * z**2


def xc_potential(density):
    """Local-density exchange-correlation potential in effective atomic units."""
    rho = np.ascontiguousarray(density * BOHR_EFF**3)
    vxc = libxc.eval_xc('LDA,VWN', rho, spin=0)[1][0]
    return HARTREE_EFF * np.ravel(vxc)


def fill(levels, sheet, dos, kT):
    """Chemical potential, subband populations and their derivatives."""
    if kT == 0:
        for k in range(1, len(levels)):
            mu = (sheet / dos + levels[:k].sum()) / k
            if mu <= levels[k]:
                break
        else:
            raise AssertionError('too few subbands computed')
        return mu, dos * np.clip(mu - levels, 0, None), dos * (mu > levels)

    def excess(mu):
        return dos * kT * np.logaddexp(0, (mu - levels) / kT).sum() - sheet
    mu = brentq(excess, levels[0] - 50 * kT, levels[0] + sheet / dos + kT,
                xtol=1e-15)
    assert levels[-1] > mu + 12 * kT
    return (mu, dos * kT * np.logaddexp(0, (mu - levels) / kT),
            dos * expit((mu - levels) / kT))


def hartree(sheet, half, step=0.5, mass=MASS, left_share=0.5, kT=0.0,
            band=parabola, kappa=None, xc=False, start=0.0):
    """Self-consistent subbands on |z| <= half, donor sheets just outside.

    start is the centre of the trial slab from which the iteration begins.
    """
    mid = int(round(half / step))
    z = step * np.arange(-mid, mid + 1)
    eps = EPS0 * (np.full(len(z), KAPPA) if kappa is None else kappa(z))
    eps_mid = 0.5 * (eps[1:] + eps[:-1])
    width = sheet / N0
    count = int(KF * width / np.pi) + 10
    dos = mass / (np.pi * H2)
    edge = band(z)

    def charge_potential(density):
        enclosed = step * np.cumsum(density)[:-1]
        slope = (left_share * sheet - enclosed) / eps_mid
        pot = np.concatenate(([0.0], np.cumsum(slope * step)))
        return pot - pot[mid]

    density = expit((width / 2 - np.abs(z - start)) / 8.0)
    density *= sheet / (density.sum() * step)
    pot = edge + charge_potential(density)
    hop = H2 / (2 * mass * step**2)
    mix, previous = 0.7, np.inf
    for _ in range(600):
        levels, phi = eigh_tridiagonal(pot + 2 * hop, -hop * np.ones(len(z) - 1),
                                       select='i', select_range=(0, count - 1))
        phi = phi / np.sqrt(step)
        mu, pop, dpop = fill(levels, sheet, dos, kT)
        density = phi**2 @ pop
        new = edge + charge_potential(density)
        if xc:
            new = new + xc_potential(density)
        miss = new - pot
        miss -= miss[mid]
        size = np.max(np.abs(miss))
        if size < 1e-8:
            break
        if size > previous:
            mix = max(0.2, 0.7 * mix)
        previous = size
        # Screened update: local density of states damps charge sloshing
        flux = eps_mid * np.diff(miss) / step
        rhs = -np.diff(np.concatenate(([0.0], flux, [0.0]))) / step
        link = eps_mid / step**2
        bands = np.zeros((3, len(z)))
        bands[0, 1:] = -link
        bands[2, :-1] = -link
        bands[1] = phi**2 @ dpop
        bands[1, 1:] += link
        bands[1, :-1] += link
        pot = pot + mix * solve_banded((1, 1), bands, rhs)
    else:
        raise AssertionError('self-consistency not reached')
    inner = np.abs(z) <= width / 4
    ratio = density[inner] / N0
    return SimpleNamespace(z=z, n=density, V=pot, E=levels, phi=phi, pop=pop,
                           mu=mu, mid=mid, step=step, width=width, sheet=sheet,
                           mean=ratio.mean(),
                           ripple=np.sqrt(np.mean((ratio - 1) ** 2)),
                           occupied=int(np.sum(mu > levels)))


def pressure_and_offset(r):
    """Momentum flux at the centre, and height of the outer parabola's vertex."""
    m = r.mid
    slope = (r.phi[m + 1] - r.phi[m - 1]) / (2 * r.step)
    flux = np.sum(r.pop * (H2 * slope**2 / (2 * MASS)
                           + (r.E - r.V[m]) * r.phi[m]**2))
    offset = r.V[-1] - 0.5 * K * (r.z[-1] - r.width / 2)**2 - r.V[m]
    return flux, offset


def misfit(r):
    """Integrated |n - sharp slab| divided by the sheet density."""
    cover = np.clip((r.width / 2 - np.abs(r.z)) / r.step + 0.5, 0, 1)
    return np.sum(np.abs(r.n - N0 * cover)) * r.step / r.sheet


# Atomic-unit form of the density against the SI form
a0 = sc.physical_constants['Bohr radius'][0] * 1e9
hartree_ev = sc.physical_constants['Hartree energy in eV'][0]
n0_atomic = KAPPA * (K * a0**2 / hartree_ev) / (4 * np.pi)
assert np.isclose(n0_atomic / a0**3, N0, rtol=1e-6)

print(f'well width {WELL:.0f} nm, edge height {HEIGHT:.2f} eV, spacer {SPACER:.0f} nm')
print(f'kappa {KAPPA}, mass {MASS} m_e, sheet density {SHEET*1e14:.2e} cm^-2')
print(f'curvature K = {K:.4e} eV/nm^2')
print(f'n0 = eps K/e^2 = {N0*1e21:.4e} cm^-3 = {n0_atomic:.4e} bohr^-3')
print(f'ideal slab width w = {WIDTH:.2f} nm')
print(f'bulk k_F = {KF:.5f} 1/nm, E_F = {FERMI:.6f} eV')
print(f'screening length = {SCREEN:.2f} nm, edge displacement d = {SPILL:.2f} nm')
print(f'w + 2d = {WIDTH + 2*SPILL:.1f} nm')
assert WIDTH + 2 * SPILL < WELL

# Classical energy: direct double sum for a Gaussian profile against the
# slab energy plus the two non-negative excess terms
h, sigma = 0.75, 70.0
x = h * np.arange(-600, 601)
gauss = SHEET * np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))
pair = gauss @ np.abs(x[:, None] - x[None, :]) @ gauss * h**2
direct = np.sum(parabola(x) * gauss) * h - pair / (4 * EPS)
slab_energy = -K * SHEET * WIDTH**2 / 24
outside = np.sum(gauss * 0.5 * K * np.clip(np.abs(x) - WIDTH/2, 0, None)**2) * h
charge_gap = (SHEET * 0.5 * (1 + erf(x / (sigma * np.sqrt(2))))
              - N0 * np.clip(x + WIDTH / 2, 0, WIDTH))
field_energy = np.sum(charge_gap**2) * h / (2 * EPS)
assert np.isclose(direct - slab_energy, outside + field_energy, rtol=2e-3)
print(f'Gaussian (sigma {sigma:.0f} nm) minus slab energy per electron: '
      f'{(direct-slab_energy)/SHEET:.6f} eV')
print(f'  same from the two excess terms: {(outside+field_energy)/SHEET:.6f} eV')

# Thomas-Fermi profile, lengths in sqrt(E_F/K), energies in E_F


def tf_rhs(s, y):
    filled = max(y[0], 0.0) ** 1.5
    return [y[1], filled - 1, filled]


def tf_edge(s, y):
    return y[0]


tf_edge.terminal = True
seed = 1e-7
tf = solve_ivp(tf_rhs, (0, 60), [1 - seed, 0, 0], method='DOP853', rtol=1e-12,
               atol=1e-14, events=tf_edge, dense_output=True)
length = np.sqrt(FERMI / K)
tf_spill = (tf.t_events[0][0] - tf.y_events[0][0][2]) * length
assert np.isclose(tf_spill, SPILL, rtol=1e-4)
growth = (1 - tf.sol(5.0)[0]) / seed
assert np.isclose(growth, np.cosh(5.0 * length / SCREEN), rtol=0.01)
print(f'd from integrated Thomas-Fermi equation = {tf_spill:.3f} nm')

# Hartree calculation for the example
HALF = WELL / 2 + SPACER
base = hartree(SHEET, HALF)
coarse = hartree(SHEET, HALF, step=1.0)
assert abs(coarse.mean - base.mean) < 2e-3
assert abs(coarse.mu - coarse.V[coarse.mid] - base.mu + base.V[base.mid]) < 2e-5
assert base.occupied >= 3
assert abs(base.mean - 1) < 0.03 and base.ripple < 0.10
print('subband: bottom above central potential (eV), population (cm^-2)')
for i in range(base.occupied + 1):
    print(f'  {i+1}: {base.E[i]-base.V[base.mid]:.6f}  {base.pop[i]*1e14:.3e}')
print(f'mu - V(0) = {base.mu-base.V[base.mid]:.6f} eV')
print(f'central half of slab: mean n/n0 = {base.mean:.4f}, rms ripple = {base.ripple:.4f}')
last = np.where(base.n > N0 / 2)[0][-1]
frac = (base.n[last] - N0 / 2) / (base.n[last] - base.n[last + 1])
half_point = base.z[last] + frac * base.step
assert abs(half_point - WIDTH / 2) < SPILL
print(f'density falls to n0/2 at |z| = {half_point:.2f} nm; w/2 = {WIDTH/2:.2f} nm')
flux, offset = pressure_and_offset(base)
assert np.isclose(flux / N0, offset, rtol=0.01)
print(f'force balance: Pi(0)/n0 = {flux/N0:.6f} eV, C - V(0) = {offset:.6f} eV')

# Wider slabs at the same curvature
runs = [base]
for factor in (2, 4):
    runs.append(hartree(factor * SHEET, factor * WIDTH / 2 + 65, step=1.0))
print('filling series: w (nm), subbands, mean n/n0, ripple, misfit to sharp slab')
for r in runs:
    print(f'  {r.width:.1f}  {r.occupied}  {r.mean:.4f}  {r.ripple:.4f}  {misfit(r):.4f}')
wide = runs[-1]
assert misfit(wide) < 0.35 * misfit(base)
assert abs(wide.mean - 1) < 0.01
added = KF * (wide.width - base.width) / np.pi
assert abs(wide.occupied - base.occupied - added) <= 1.5
print(f'added subbands predicted by k_F (added width)/pi: {added:.2f}')
flux, offset = pressure_and_offset(wide)
assert np.isclose(flux / N0, offset, rtol=0.01)
assert np.isclose(offset, 0.4 * FERMI, rtol=0.05)
assert np.isclose(wide.mu - wide.V[wide.mid], FERMI, rtol=0.05)
print(f'widest: C - V(0) = {offset:.6f} eV, 2E_F/5 = {0.4*FERMI:.6f} eV, '
      f'mu - V(0) = {wide.mu-wide.V[wide.mid]:.6f} eV')

# Weak filling: the uniform slab must fail
weak = hartree(0.1 * SHEET, HALF)
assert weak.occupied == 1 and weak.n.max() < 0.8 * N0
print(f'one tenth filling: {weak.occupied} subband, w = {weak.width:.1f} nm, '
      f'peak n/n0 = {weak.n.max()/N0:.4f}')

# Effects left out of the model, sized for the same well
al_edge = parabola(WIDTH / 2) / OFFSET_PER_AL
mass_edge = MASS + MASS_PER_AL * al_edge


def kappa_profile(z):
    return KAPPA + KAPPA_PER_AL * parabola(z) / OFFSET_PER_AL


def walled(z):
    return np.where(np.abs(z) > WELL / 2, BARRIER, parabola(z))


effects = {
    'LDA exchange-correlation': hartree(SHEET, HALF, xc=True),
    'temperature 4.2 K': hartree(SHEET, HALF, kT=4.2 * KB),
    f'slab-edge mass {mass_edge:.4f} m_e': hartree(SHEET, HALF, mass=mass_edge),
    'position-dependent kappa': hartree(SHEET, HALF, kappa=kappa_profile),
    f'barrier {BARRIER} eV beyond well': hartree(SHEET, HALF, band=walled),
}
print('neglected effects: mean n/n0, ripple in central half')
for label, r in effects.items():
    assert abs(r.mean - 1) < 0.06, label
    print(f'  {label}: {r.mean:.4f}, {r.ripple:.4f}')

# Gauss's law with varying permittivity: enclosed charge follows eps at the rim
varied = effects['position-dependent kappa']
rim = WIDTH / 3
inside = np.abs(base.z) <= rim
charge_ratio = varied.n[inside].sum() / base.n[inside].sum()
kappa_ratio = kappa_profile(rim) / KAPPA
assert charge_ratio < 1 and abs(charge_ratio - kappa_ratio) < 0.005
dz = 0.01
zs = WIDTH / 2 + dz * np.array([-1.0, 0.0, 1.0])
displacement = EPS0 * kappa_profile(zs) * K * zs
edge_density = (displacement[2] - displacement[0]) / (2 * dz)
print(f'charge within {rim:.1f} nm, varied/constant kappa: {charge_ratio:.4f}; '
      f'kappa ratio {kappa_ratio:.4f}')
print(f'neutral density at slab edge with varied kappa: {edge_density/N0:.4f} n0')

barrier_run = effects[f'barrier {BARRIER} eV beyond well']
margin = barrier_run.V[-1] - barrier_run.mu
assert margin > 0
print(f'band edge at donor sheet above Fermi level: {margin:.4f} eV')
print(f'field in spacer: {SHEET/(2*EPS)*10:.4f} MV/cm')
print(f'kT/E_F at 4.2 K: {4.2*KB/FERMI:.3f}; at 77 K: {77*KB/FERMI:.2f}')
print(f'nonparabolicity scale E_F/gap (gap {GAP} eV): {FERMI/GAP:.5f}')

# Unequal donor sheets move the slab rigidly. The trial slab is placed off the
# predicted position by more than the tolerance, so the solver must find the shift.
expected = -(0.55 - 0.45) * SHEET / (2 * N0)
trial = expected + 0.5
tilted = hartree(SHEET, HALF, left_share=0.55, start=trial)
moved = np.sum(tilted.z * tilted.n) / np.sum(tilted.n)
assert abs(moved - expected) < 0.1
rigid = np.interp(tilted.z - expected, base.z, base.n)
assert np.max(np.abs(rigid - tilted.n)) < 0.01 * N0
print(f'55:45 donors: slab shift {moved:.3f} nm, predicted {expected:.3f} nm '
      f'(trial start {trial:.3f} nm)')

print('ALL CHECKS PASSED')
```

Running it gives:

```
well width 300 nm, edge height 0.15 eV, spacer 20 nm
kappa 12.9, mass 0.067 m_e, sheet density 2.00e+11 cm^-2
curvature K = 1.3333e-05 eV/nm^2
n0 = eps K/e^2 = 9.5053e+15 cm^-3 = 1.4085e-09 bohr^-3
ideal slab width w = 210.41 nm
bulk k_F = 0.06553 1/nm, E_F = 0.002442 eV
screening length = 11.05 nm, edge displacement d = 14.83 nm
w + 2d = 240.1 nm
Gaussian (sigma 70 nm) minus slab energy per electron: 0.001864 eV
  same from the two excess terms: 0.001864 eV
d from integrated Thomas-Fermi equation = 14.825 nm
subband: bottom above central potential (eV), population (cm^-2)
  1: 0.000109  6.546e+10
  2: 0.000403  5.724e+10
  3: 0.000867  4.426e+10
  4: 0.001482  2.703e+10
  5: 0.002233  6.006e+09
  6: 0.003127  0.000e+00
mu - V(0) = 0.002448 eV
central half of slab: mean n/n0 = 0.9995, rms ripple = 0.0088
density falls to n0/2 at |z| = 104.80 nm; w/2 = 105.20 nm
force balance: Pi(0)/n0 = 0.000991 eV, C - V(0) = 0.000991 eV
filling series: w (nm), subbands, mean n/n0, ripple, misfit to sharp slab
  210.4  5  0.9995  0.0088  0.0946
  420.8  9  1.0004  0.0026  0.0483
  841.6  18  1.0001  0.0007  0.0240
added subbands predicted by k_F (added width)/pi: 13.17
widest: C - V(0) = 0.000977 eV, 2E_F/5 = 0.000977 eV, mu - V(0) = 0.002441 eV
one tenth filling: 1 subband, w = 21.0 nm, peak n/n0 = 0.5959
neglected effects: mean n/n0, ripple in central half
  LDA exchange-correlation: 0.9982, 0.0178
  temperature 4.2 K: 0.9995, 0.0034
  slab-edge mass 0.0747 m_e: 0.9996, 0.0091
  position-dependent kappa: 0.9937, 0.0110
  barrier 0.25 eV beyond well: 0.9995, 0.0088
charge within 70.1 nm, varied/constant kappa: 0.9901; kappa ratio 0.9911
neutral density at slab edge with varied kappa: 0.9399 n0
band edge at donor sheet above Fermi level: 0.0839 eV
field in spacer: 0.0140 MV/cm
kT/E_F at 4.2 K: 0.148; at 77 K: 2.72
nonparabolicity scale E_F/gap (gap 1.5 eV): 0.00163
55:45 donors: slab shift -10.520 nm, predicted -10.520 nm (trial start -10.020 nm)
ALL CHECKS PASSED
```
